# Linearizing the GW Quasiparticle Equation: The Renormalization Factor and Its Error: verification in Python

```python
"""Linearized quasiparticle equation and the GW renormalization factor.

Result under test, for one orbital with Kohn-Sham energy eps:
    E = eps + Sigma(E) - vxc                       (quasiparticle equation)
    E_lin = eps + Z*(Sigma(eps) - vxc),  Z = 1/(1 - dSigma/dE at eps)
    E - E_lin = Z/2 * Sigma''(xi) * (E - eps)**2,  xi between eps and E
Sigma = sigma_x + Sigma_c(E): exchange plus G0W0 correlation, diagonal element.
vxc is the exchange-correlation operator of the starting point, including
the exact-exchange fraction of the hybrid. The weight of the quasiparticle
pole of G is 1/(1 - dSigma/dE) taken at E. Internal energies are in hartree.
System: isolated bent HfO2 molecule, PBE0 start, def2-SVP, RPA screening.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, dft, ao2mo, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def rpa_modes(energies, eri, nocc):
    """Direct RPA energies and X+Y vectors for a closed shell."""
    gaps = (energies[None, nocc:] - energies[:nocc, None]).ravel()
    v = eri[:nocc, nocc:, :nocc, nocc:].reshape(gaps.size, gaps.size)
    root = np.sqrt(gaps)
    matrix = np.diag(gaps**2) + 4 * root[:, None] * v * root[None, :]
    squares, vectors = eigh(matrix)
    omega = np.sqrt(squares)
    return omega, root[:, None] * vectors / np.sqrt(omega)[None, :]


def correlation_poles(n, energies, eri, nocc, omega, xy):
    """Pole positions and couplings of Sigma_c for orbital n."""
    rows = eri[n, :, :nocc, nocc:].reshape(energies.size, -1)
    coupling = math.sqrt(2) * rows @ xy
    sign = np.where(np.arange(energies.size) < nocc, -1.0, 1.0)
    poles = energies[:, None] + sign[:, None] * omega[None, :]
    return poles.ravel(), coupling.ravel()


def sigma_c(energy, poles, coupling, order=0):
    """Sigma_c or its derivative of the given order."""
    factor = (-1)**order * math.factorial(order)
    return factor * np.sum(coupling**2 / (energy - poles)**(order + 1))


# Starting point
bond, angle = 1.75, 108.0
half = math.radians(angle / 2)
x, z = bond * math.sin(half), bond * math.cos(half)
mol = gto.M(atom=[["Hf", (0, 0, 0)], ["O", (x, 0, z)], ["O", (-x, 0, z)]],
            basis="def2-svp", ecp={"Hf": "def2-svp"}, unit="Angstrom",
            verbose=0)
mf = dft.RKS(mol)
mf.xc = "pbe0"
mf.chkfile = None
mf.conv_tol = 1e-10
mf.max_cycle = 100
mf.kernel()
assert mf.converged
eps, orb = mf.mo_energy, mf.mo_coeff
nocc, norb = mol.nelectron // 2, eps.size
homo, lumo = nocc - 1, nocc
assert eps[lumo] > eps[homo]

dm = mf.make_rdm1()
hartree = np.asarray(mf.get_j(mol, dm))
vxc_ao = np.asarray(mf.get_veff(mol, dm)) - hartree
vxc = np.einsum("pi,pq,qi->i", orb, vxc_ao, orb)
core = np.einsum("pi,pq,qi->i", orb, mf.get_hcore() + hartree, orb)
eri = ao2mo.incore.full(mol.intor("int2e", aosym="s8"), orb)
eri = ao2mo.restore(1, eri, norb)
sigma_x = -np.einsum("niin->n", eri[:, :nocc, :nocc, :])

omega, xy = rpa_modes(eps, eri, nocc)
low_edge, high_edge = eps[homo] - omega[0], eps[lumo] + omega[0]

# Sigma_c from its definition: G0 times W on the imaginary frequency axis
nodes, node_weights = np.polynomial.legendre.leggauss(80)
scale = 0.5
freqs = scale * (1 + nodes) / (1 - nodes)
freq_weights = node_weights * 2 * scale / (1 - nodes)**2
pair_gaps = (eps[None, nocc:] - eps[:nocc, None]).ravel()
v_pairs = eri[:nocc, nocc:, :nocc, nocc:].reshape(pair_gaps.size, -1)
edge_rows = [eri[n, :, :nocc, nocc:].reshape(norb, -1) for n in (homo, lumo)]
rhs = np.vstack(edge_rows).T
w_imag = []
for freq in freqs:
    inverse_chi0 = np.diag(-(freq**2 + pair_gaps**2) / (4 * pair_gaps))
    response = np.linalg.solve(inverse_chi0 - v_pairs, rhs)
    w_imag.append(np.sum(rhs * response, axis=0).reshape(2, norb))
w_imag = np.array(w_imag)


def sigma_by_quadrature(which, energy):
    dist = energy - eps
    green = dist[None, :] / (dist[None, :]**2 + freqs[:, None]**2)
    inner = np.sum(w_imag[:, which, :] * green, axis=1)
    return -np.dot(freq_weights, inner) / math.pi


print("HfO2 molecule, G0W0 on PBE0, def2-SVP")
show("Hf-O distance", bond, "angstrom", 2)
show("O-Hf-O angle", angle, "degree", 1)
print("orbitals:", norb, " doubly occupied:", nocc)
show("lowest RPA excitation energy", omega[0] * EV, "eV")
show("pole-free window, lower edge", low_edge * EV, "eV")
show("pole-free window, upper edge", high_edge * EV, "eV")

results = {}
quad_error = 0.0
for which, (name, n) in enumerate((("HOMO", homo), ("LUMO", lumo))):
    poles, coupling = correlation_poles(n, eps, eri, nocc, omega, xy)

    def sig(energy, order=0):
        return sigma_c(energy, poles, coupling, order)

    # Pole sum and derivative against quadrature at energies inside the gap
    for fraction in (0.35, 0.5, 0.65):
        point = eps[homo] + fraction * (eps[lumo] - eps[homo])
        error = abs(sigma_by_quadrature(which, point) - sig(point))
        quad_error = max(quad_error, error)
        assert error < 1e-6
        step = 1e-3
        slope = (sigma_by_quadrature(which, point + step)
                 - sigma_by_quadrature(which, point - step)) / (2 * step)
        assert abs(slope - sig(point, 1)) < 2e-5

    # Subtracting vxc must leave core + Hartree + exchange
    static = eps[n] + sigma_x[n] - vxc[n]
    assert abs(static - core[n] - sigma_x[n]) < 1e-5

    # Linearization and full solution in the pole-free window
    slope_eps = sig(eps[n], 1)
    step = 1e-4
    numeric = (sig(eps[n] + step) - sig(eps[n] - step)) / (2 * step)
    assert abs(numeric - slope_eps) < 1e-5
    z_eps = 1 / (1 - slope_eps)
    assert 0 < z_eps < 1
    shift = sigma_x[n] + sig(eps[n]) - vxc[n]
    e_lin = eps[n] + z_eps * shift

    def mismatch(energy):
        return static + sig(energy) - energy

    left, right = low_edge + 1e-6, high_edge - 1e-6
    assert mismatch(left) > 0 > mismatch(right)
    e_full = brentq(mismatch, left, right, xtol=1e-14)

    # Repeated linearization must reach the bracketed root
    newton = [eps[n]]
    for _ in range(8):
        here = newton[-1]
        newton.append(here + mismatch(here) / (1 - sig(here, 1)))
    assert abs(newton[-1] - e_full) < 1e-9

    # Taylor remainder: bracket by the curvature at both ends
    remainder = e_full - e_lin
    curvature = 2 * remainder / (z_eps * (e_full - eps[n])**2)
    ends = sorted((sig(eps[n], 2), sig(e_full, 2)))
    assert ends[0] - 1e-6 < curvature < ends[1] + 1e-6

    # Small imposed shifts: the error must be quadratic with known coefficient
    coefficients = []
    for small in (2e-4, -2e-4):
        solved = brentq(lambda d: small + sig(eps[n] + d) - sig(eps[n]) - d,
                        -1e-3, 1e-3, xtol=1e-15)
        coefficients.append((solved - z_eps * small) / small**2)
    predicted = 0.5 * sig(eps[n], 2) * z_eps**3
    assert abs(np.mean(coefficients) - predicted) < 1e-4 + 0.01*abs(predicted)

    # Spectral weight: contour integral of G around the quasiparticle pole
    z_full = 1 / (1 - sig(e_full, 1))
    radius = 0.5 * min(e_full - low_edge, high_edge - e_full)
    circle = radius * np.exp(2j * math.pi * (np.arange(64) + 0.5) / 64)
    residue = np.mean([d / (e_full + d - static - sig(e_full + d))
                       for d in circle])
    assert abs(residue - z_full) < 1e-8

    estimate = 0.5 * z_eps * sig(eps[n], 2) * (e_lin - eps[n])**2
    results[name] = (eps[n], eps[n] + shift, e_lin, e_full)
    show(f"{name} Kohn-Sham energy", eps[n] * EV, "eV")
    show(f"{name} exchange self-energy", sigma_x[n] * EV, "eV")
    show(f"{name} vxc", vxc[n] * EV, "eV")
    show(f"{name} Sigma_c at Kohn-Sham energy", sig(eps[n]) * EV, "eV")
    show(f"{name} Sigma - vxc at Kohn-Sham energy", shift * EV, "eV")
    show(f"{name} dSigma/dE at Kohn-Sham energy", slope_eps, "", 5)
    show(f"{name} Z at Kohn-Sham energy", z_eps, "", 5)
    show(f"{name} second derivative of Sigma", sig(eps[n], 2) / EV, "1/eV", 6)
    show(f"{name} energy without Z", (eps[n] + shift) * EV, "eV")
    show(f"{name} linearized energy", e_lin * EV, "eV")
    show(f"{name} second Newton step", newton[2] * EV, "eV")
    show(f"{name} full solution", e_full * EV, "eV")
    show(f"{name} full minus linearized", remainder * EV * 1000, "meV", 3)
    show(f"{name} second-order estimate of it", estimate * EV * 1000, "meV", 3)
    show(f"{name} Z at full solution", z_full, "", 5)
    show(f"{name} contour residue of G", residue.real, "", 5)

# Eigenvector weight in a reduced orbital space, by dense diagonalization
active = np.arange(nocc - 6, nocc + 8)
eps_a, eri_a = eps[active], eri[np.ix_(active, active, active, active)]
omega_a, xy_a = rpa_modes(eps_a, eri_a, 6)
poles_a, coupling_a = correlation_poles(5, eps_a, eri_a, 6, omega_a, xy_a)
matrix = np.diag(np.concatenate(([eps[homo] + sigma_x[homo] - vxc[homo]],
                                 poles_a)))
matrix[0, 1:] = matrix[1:, 0] = coupling_a
levels, vectors = eigh(matrix)
orbital_weight = vectors[0]**2
main = int(np.argmax(orbital_weight))
for k in np.flatnonzero(orbital_weight > 0.01):
    from_slope = 1 / (1 - sigma_c(levels[k], poles_a, coupling_a, 1))
    assert abs(from_slope - orbital_weight[k]) < 1e-6
main_slope = sigma_c(levels[main], poles_a, coupling_a, 1)

print("reduced-space matrix dimension:", levels.size)
show("reduced-space HOMO eigenvector weight", orbital_weight[main], "", 6)
show("reduced-space HOMO 1/(1-dSigma/dE)", 1 / (1 - main_slope), "", 6)
print(f"largest quadrature difference in Sigma_c: {quad_error * EV:.1e} eV")
labels = ("Kohn-Sham", "without Z", "linearized", "full solution")
for label, upper, lower in zip(labels, results["LUMO"], results["HOMO"]):
    show(f"gap, {label}", (upper - lower) * EV, "eV")
print("done: every assertion held")
```

Output:

```
HfO2 molecule, G0W0 on PBE0, def2-SVP
Hf-O distance: 1.75 angstrom
O-Hf-O angle: 108.0 degree
orbitals: 60  doubly occupied: 14
lowest RPA excitation energy: 3.4491 eV
pole-free window, lower edge: -10.0588 eV
pole-free window, upper edge: 0.2255 eV
HOMO Kohn-Sham energy: -6.6097 eV
HOMO exchange self-energy: -25.6031 eV
HOMO vxc: -21.5537 eV
HOMO Sigma_c at Kohn-Sham energy: 2.3464 eV
HOMO Sigma - vxc at Kohn-Sham energy: -1.7031 eV
HOMO dSigma/dE at Kohn-Sham energy: -0.19601
HOMO Z at Kohn-Sham energy: 0.83612
HOMO second derivative of Sigma: 0.019515 1/eV
HOMO energy without Z: -8.3128 eV
HOMO linearized energy: -8.0337 eV
HOMO second Newton step: -8.0148 eV
HOMO full solution: -8.0148 eV
HOMO full minus linearized: 18.930 meV
HOMO second-order estimate of it: 16.543 meV
HOMO Z at full solution: 0.81220
HOMO contour residue of G: 0.81220
LUMO Kohn-Sham energy: -3.2236 eV
LUMO exchange self-energy: -2.3444 eV
LUMO vxc: -5.3233 eV
LUMO Sigma_c at Kohn-Sham energy: -0.9391 eV
LUMO Sigma - vxc at Kohn-Sham energy: 2.0398 eV
LUMO dSigma/dE at Kohn-Sham energy: -0.05179
LUMO Z at Kohn-Sham energy: 0.95076
LUMO second derivative of Sigma: -0.005540 1/eV
LUMO energy without Z: -1.1837 eV
LUMO linearized energy: -1.2842 eV
LUMO second Newton step: -1.2965 eV
LUMO full solution: -1.2965 eV
LUMO full minus linearized: -12.357 meV
LUMO second-order estimate of it: -9.906 meV
LUMO Z at full solution: 0.93713
LUMO contour residue of G: 0.93713
reduced-space matrix dimension: 673
reduced-space HOMO eigenvector weight: 0.804811
reduced-space HOMO 1/(1-dSigma/dE): 0.804811
largest quadrature difference in Sigma_c: 1.6e-10 eV
gap, Kohn-Sham: 3.3862 eV
gap, without Z: 7.1291 eV
gap, linearized: 6.7495 eV
gap, full solution: 6.7182 eV
done: every assertion held
```
